# Negative Hartree-Fock compressibility and gate capacitance of a two-dimensional electron gas

## The decision at stake

To convert a measured gate capacitance into an insulator thickness, or a gate-voltage step into channel charge, one must decide which sign to give the correction from the electron layer. Free electrons lengthen the effective capacitor. Exchange shortens it, and in a dilute layer exchange can win. The sign is that of $d\mu/dn$, where $n$ is the electron density per area and $\mu$ the chemical potential without the uniform electrostatic energy.

## Model and conventions

The layer is an ideal, uniform sheet at zero temperature in a medium of dielectric constant $\kappa$. Its electrons have charge $-e$ with $e>0$, one isotropic parabolic valley of mass $m$, and two equally filled spins. Equal filling is a constraint, examined below. Gaussian units are used in the algebra, with

$$
a_B=\frac{\kappa\hbar^2}{me^2},\qquad r_s=\frac{1}{a_B\sqrt{\pi n}} .
$$

Each spin fills a disc of radius $k_F$ in wave-vector space, so

$$
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad
k_F=\sqrt{2\pi n}=\frac{\sqrt2}{r_sa_B}.
$$

Let $f(n)$ be the kinetic plus exchange energy per area, so $\mu=f'(n)$. For $N$ electrons on area $A$ the energy is $Af(N/A)$, and the pressure is

$$
P=-\left(\frac{\partial (Af)}{\partial A}\right)_N=-f+n\mu .
$$

Hence $dP/dn=-\mu+\mu+n\,d\mu/dn=n\,d\mu/dn$. At fixed $N$, $A\,\partial/\partial A=-n\,d/dn$, and the inverse compressibility is

$$
\frac1K=-A\left(\frac{\partial P}{\partial A}\right)_N=n\frac{dP}{dn}=n^2\frac{d\mu}{dn}.
$$

The uniform Hartree energy is left out of $f$ because it belongs to the capacitor formed with the gate, where it is restored.

## Kinetic energy

Summing over both discs gives

$$
f_{\rm kin}=2\int_0^{k_F}\frac{2\pi k\,dk}{(2\pi)^2}\frac{\hbar^2k^2}{2m}
=\frac{\hbar^2k_F^4}{8\pi m}=\frac{\pi\hbar^2n^2}{2m},
$$

so $\mu_{\rm kin}=\pi\hbar^2n/m$. Its slope $\pi\hbar^2/m$ is independent of density, because the free-electron density of states is constant in two dimensions.

## Exchange self-energy

The Coulomb energy $e^2/(\kappa r)$ has the two-dimensional Fourier transform $2\pi e^2/(\kappa q)$. To see this, insert a damping factor $e^{-\eta r}$. The radial integral of $e^{-\eta r+iqr\cos\varphi}$ is $1/(\eta-iq\cos\varphi)$, and its angular integral is $2\pi/\sqrt{\eta^2+q^2}$, which tends to $2\pi/q$.

Exchange acts between equal spins. The self-energy at wave vector $\mathbf k$ is therefore

$$
\Sigma(k)=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\frac{2\pi e^2}{\kappa|\mathbf k-\mathbf k'|}.
$$

Use polar coordinates $(q,\varphi)$ centred on $\mathbf k$, with $\varphi$ measured from its direction. The area element $q\,dq\,d\varphi$ cancels the $1/q$, leaving the distance from $\mathbf k$ to the rim of the disc:

$$
\ell(\varphi)=-k\cos\varphi+\sqrt{k_F^2-k^2\sin^2\varphi}.
$$

The cosine integrates to zero over a full turn. Thus, for $k\le k_F$,

$$
\Sigma(k)=-\frac{e^2}{2\pi\kappa}\int_0^{2\pi}\!\sqrt{k_F^2-k^2\sin^2\varphi}\;d\varphi
=-\frac{2e^2k_F}{\pi\kappa}\,E(k/k_F),
$$

where $E(y)=\int_0^{\pi/2}\sqrt{1-y^2\sin^2\varphi}\,d\varphi$. At the rim $E(1)=\int_0^{\pi/2}\cos\varphi\,d\varphi=1$, so

$$
\Sigma(k_F)=-\frac{2e^2k_F}{\pi\kappa}.
$$

This is also the exchange part of $\mu$. The exchange energy per area is

$$
f_x=\frac12\,2\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\Sigma(k),
$$

the half preventing double counting of pairs. Enlarging the disc adds a ring to the integral over $\mathbf k$ and an equal ring to that over $\mathbf k'$. Since the interaction is symmetric, the two changes are equal and cancel the half:

$$
df_x=2\,\frac{2\pi k_F\,dk_F}{(2\pi)^2}\,\Sigma(k_F)=\Sigma(k_F)\,dn .
$$

Since $\mu_x\propto n^{1/2}$, integration gives $f_x=\tfrac23n\mu_x$ and an exchange energy per electron

$$
\epsilon_x=-\frac{4}{3\pi}\frac{e^2k_F}{\kappa}.
$$

## The same energy from the exchange hole

The one-spin density matrix is

$$
\rho(r)=\int_{k<k_F}\frac{d^2k}{(2\pi)^2}e^{i\mathbf k\cdot\mathbf r}=\frac{k_FJ_1(k_Fr)}{2\pi r},
$$

where $J_1$ is the Bessel function of order one. In a Slater determinant the pair density is $n^2-2\rho^2$, one $\rho^2$ for each spin. Dividing by $n^2$ gives the pair correlation function

$$
g(r)-1=-\frac{2\rho^2}{n^2}=-\frac12\left[\frac{2J_1(k_Fr)}{k_Fr}\right]^2 .
$$

Each electron is surrounded by a depleted region of size about $1/k_F$. Numerical integration of

$$
\epsilon_x=\frac n2\int d^2r\,\frac{e^2}{\kappa r}\,[g(r)-1]
$$

at $r_s=1$ gives $-0.60021\,e^2/(\kappa a_B)$. The formula gives $-4\sqrt2/(3\pi)=-0.60021$ in the same unit. This test does not use the self-energy.

## The inverse compressibility

The full chemical potential is

$$
\mu=\frac{\pi\hbar^2n}{m}-\frac{2e^2}{\pi\kappa}\sqrt{2\pi n}.
$$

Because $dk_F/dn=\pi/k_F$, differentiation gives

$$
\frac{d\mu}{dn}=\frac{\pi\hbar^2}{m}-\frac{2e^2}{\kappa k_F}.
$$

Insert $1/k_F=r_sa_B/\sqrt2$ and $e^2a_B/\kappa=\hbar^2/m$. The second term becomes $\sqrt2\,r_s\hbar^2/m$, so

$$
\boxed{\;\frac1K=n^2\frac{d\mu}{dn}=\frac{\pi\hbar^2n^2}{m}\left(1-\frac{\sqrt2\,r_s}{\pi}\right)\;}
$$

It is negative for $r_s>\pi/\sqrt2=2.221$, or $n<2/(\pi^3a_B^2)$. Differentiating the numerically integrated energy twice places the zero at $r_s=2.2214$, in agreement.

At high density the kinetic term wins and the free-electron value returns as $r_s\to0$. On dilution the kinetic slope stays fixed while the exchange slope grows as $n^{-1/2}$. Past the threshold, an added electron lowers $\mu$.

## Why the density of states gives the wrong answer

For free electrons $d\mu/dn$ is the inverse density of states at the Fermi level. In Hartree-Fock theory this substitution fails. Inside the disc,

$$
\frac{d\Sigma}{dk}=\frac{e^2}{2\pi\kappa}\int_0^{2\pi}\frac{k\sin^2\varphi\,d\varphi}{\sqrt{k_F^2-k^2\sin^2\varphi}} .
$$

Put $k=k_F(1-\delta)$. Near $\varphi=\pi/2$ and $3\pi/2$ the integrand behaves as $1/\sqrt{u^2+2\delta}$, with $u$ the angular offset. Each of the four sides contributes $\tfrac12\ln(1/\delta)$, so the slope grows as $(e^2/\pi\kappa)\ln(1/\delta)$. Each decade adds $\ln 10/\pi=0.733$ in units of $e^2/\kappa$. Numerical difference slopes between $k_F(1-\delta)$ and $k_F$, for $\delta=10^{-2},10^{-3},10^{-4}$, are 1.813, 2.543 and 3.275, with increments 0.730 and 0.732.

The single-particle density of states thus vanishes at the Fermi level, and its inverse is infinite and positive. Yet $d\mu/dn$ is finite, because adding electrons also changes the disc that produces $\Sigma$. With $y=k/k_F$, the derivatives of $k_FE(k/k_F)$ with respect to $k$ and to $k_F$ are $E'(y)$ and $E(y)-yE'(y)$. As $y\to1$ the divergent parts cancel in the sum, leaving $E(1)=1$. One must differentiate $\mu(n)$ itself.

## The gate

Put an ideal metal gate at distance $d$. Gate charge $+en$ faces sheet charge $-en$, and the field between them is $F=4\pi en/\kappa$. Its energy per area is $\kappa F^2d/(8\pi)=2\pi e^2n^2d/\kappa$, the Hartree energy set aside earlier. With gate voltage $V$, measured so that positive $V$ attracts electrons, equilibrium minimises

$$
\Omega(n)=f(n)+\frac{2\pi e^2d}{\kappa}n^2-neV .
$$

A constant contact potential shifts $V$ and drops out of the capacitance. Setting $\Omega'=0$ gives $eV=\mu+4\pi e^2nd/\kappa$. The differential capacitance per area is $C=e\,dn/dV$, so

$$
\frac1C=\frac1e\frac{dV}{dn}=\frac{4\pi d}{\kappa}+\frac1{e^2}\frac{d\mu}{dn}
=\frac{4\pi}{\kappa}(d+d_q),
$$

$$
d_q=\frac{\kappa}{4\pi e^2}\frac{d\mu}{dn}=\frac{a_B}{4}\left(1-\frac{\sqrt2\,r_s}{\pi}\right).
$$

Relative to $C_{\rm geo}=\kappa/(4\pi d)$, the ratio is $C/C_{\rm geo}=d/(d+d_q)$. It exceeds one when $d_q<0$ and $d+d_q>0$. The second condition is stability against a uniform density change, since $\Omega''=4\pi e^2(d+d_q)/\kappa$. A negative layer term is allowed because the charging energy is positive.

For $d=2a_B$ and $r_s=4$, the formula gives $d_q=-0.200\,a_B$ and $C/C_{\rm geo}=1.1112$. Minimising $\Omega$ numerically at two nearby voltages gives the same 1.1112. This tests the series relation with unscreened exchange; a gate so close would also weaken the exchange.

## Exchange screened by the gate

The formula for $d_q$ would make $C$ diverge at $r_s=(\pi/\sqrt2)(1+4d/a_B)$. That is an artefact of keeping the bare Coulomb exchange when electrons are farther apart than the gate.

Multiply the transform $2\pi e^2/(\kappa q)$ by a factor $W(q)$. At the rim of the disc the chord length is $2k_F\cos\varphi$, with $\varphi$ now measured from the inward normal, so

$$
\mu_x=-\frac{e^2}{2\pi\kappa}\int_{-\pi/2}^{\pi/2}d\varphi\int_0^{2k_F\cos\varphi}W(q)\,dq .
$$

Differentiate the upper limit with respect to $k_F$, multiply by $dk_F/dn=\pi/k_F$, and set $t=\pi/2-\varphi$ on the positive half:

$$
\frac{d\mu_x}{dn}=-\frac{2e^2}{\kappa k_F}\int_0^{\pi/2}W(2k_F\sin t)\sin t\,dt .
$$

For $W=1$ the integral is 1. The potential of a charge wave decays as $e^{-q|z|}$ away from its plane. The image, a distance $2d$ away and of opposite sign, therefore gives $W=1-e^{-2qd}$. An electron's attraction to its own image adds only a density-independent constant to $\mu$.

Since $1-e^{-s}\le s$, we have $W\le2qd$. The magnitude of the exchange term is then at most

$$
\frac{2e^2}{\kappa k_F}\,4k_Fd\int_0^{\pi/2}\sin^2t\,dt=\frac{2\pi e^2d}{\kappa},
$$

a length of $d/2$. Consequently

$$
d+d_q\ge\frac d2+\frac{a_B}4>0 .
$$

Within this unpolarised, thin-sheet Hartree-Fock model, gate screening removes the divergence and keeps $C$ below $2C_{\rm geo}$. The bound is approached only when $k_Fd\ll1$ and $d\gg a_B$, and says nothing about correlation.

## What the spin constraint hides

Return to bare exchange and write $f=h(n_\uparrow)+h(n_\downarrow)$, with $n_{\uparrow,\downarrow}=n(1\pm\zeta)/2$. No term couples the spins, because the uniform Hartree energy depends on $n$ alone. At $\zeta=0$,

$$
\frac{\partial^2f}{\partial n^2}=\frac12h'',\qquad
\frac{\partial^2f}{\partial\zeta^2}=\frac{n^2}{2}h''=\frac1K .
$$

The spin stiffness therefore changes sign at the same $r_s=2.221$. The gate's charging energy stabilises the density but does nothing for the spin.

Full polarisation becomes favourable even earlier. It doubles the kinetic energy and, since $k_F$ grows by $\sqrt2$, multiplies exchange by $\sqrt2$. In units of $e^2/(\kappa a_B)$, the two energies per electron are equal when

$$
\frac{1}{2r_s^2}=(\sqrt2-1)\frac{4\sqrt2}{3\pi r_s},
\qquad r_s=\frac{3\pi}{8\sqrt2(\sqrt2-1)}=2.011 .
$$

On the polarised branch the same scalings give $d\mu/dn=(2\pi\hbar^2/m)(1-r_s/\pi)$, negative only for $r_s>\pi$. The threshold 2.221 thus belongs to a constrained state, not to the lowest Hartree-Fock state.

What justifies the constraint physically is correlation, which Hartree-Fock omits. Quantum Monte Carlo work finds the unpolarised fluid lower than the polarised one at the moderate $r_s$ considered here; that comparison is not calculated in these notes. With the Attaccalite-Moroni-Gori-Giorgi-Bachelet correlation energy for the unpolarised fluid, the zero moves from 2.221 to 2.03. Correlation therefore lowers the threshold in this parametrisation.

## A gated GaAs quantum well

GaAs suits the model because its conduction electrons have one nearly isotropic valley and the surrounding dielectric is nearly uniform. Take rough typical values: $m=0.067$ electron masses, $\kappa=12.9$, a 10 nm well with its centre 100 nm from the gate, $n=2\times10^{10}$ cm$^{-2}$, and 0.3 K. This density is low for a GaAs channel and needs a clean sample.

The effective Bohr radius is 10.19 nm. With $n=2\times10^{-4}$ nm$^{-2}$,

$$
r_s=\frac{1}{10.19\sqrt{\pi\times2\times10^{-4}}}=3.92 .
$$

The sign change lies at $6.2\times10^{10}$ cm$^{-2}$, three times the chosen density. Per $10^{10}$ cm$^{-2}$, the slope is

$$
\frac{d\mu}{dn}=0.357-0.630=-0.273\ {\rm meV},
$$

and $1/K=-17.5$ nN/m. The length correction is

$$
d_q=\frac{10.19}{4}\left(1-\frac{3.916}{2.221}\right)=-1.94\ {\rm nm}.
$$

The ideal-sheet geometric capacitance is 114.2 nF/cm$^2$. Hence

$$
C=114.2\times\frac{100}{100-1.94}=116.5\ {\rm nF/cm^2},
$$

a gain of 2.0%. These values use one $\kappa$ throughout. In a real sample most of the 100 nm is AlGaAs barrier with $\kappa$ near 12, which lowers the geometric capacitance by about 7%, more than the effect itself, and the gain to roughly 1.8%. The absolute capacitances here are therefore model values. With the gate distance and material held fixed:

| $n$ ($10^{10}$ cm$^{-2}$) | $r_s$ | $d_q$ (nm) | $C$ (nF/cm$^2$) |
|---:|---:|---:|---:|
| 1 | 5.54 | −3.80 | 118.7 |
| 5 | 2.48 | −0.29 | 114.6 |
| 10 | 1.75 | 0.54 | 113.6 |
| 20 | 1.24 | 1.13 | 112.9 |

## How far a real well moves the number

Negative compressibility has been observed in clean, dilute GaAs layers, but the 2% above is a model value. Finite thickness is the first assumption to repair. For charge at heights $z$ and $z'$ above the gate, the uniform interaction is $4\pi e^2\min(z,z')/\kappa$. The electrostatic distance is therefore the average of $\min(z,z')$ over the charge profile, not the distance to the well centre. For the lowest state of a hard-wall well it is 1.03 nm shorter, about half of $|d_q|$. Thickness also multiplies the exchange slope by 0.895; gate screening alone multiplies it by 0.995. Including both in exchange gives $d_q=-1.45$ nm and a gain of 1.5% relative to the geometric capacitance of the same profile. Using the well centre as the reference would wrongly credit the electrostatic shift to exchange. These are hard-wall values. With a finite barrier of about 0.3 eV the state spreads into the barrier: the shift becomes about 1.4 nm, the thickness factor about 0.86, $d_q$ about $-1.3$ nm and the gain about 1.3%.

Correlation, estimated for the ideal sheet, adds $-0.80$ nm, a 41% increase in the magnitude of the ideal $d_q$. Full polarisation within Hartree-Fock would instead give $-1.26$ nm. The negative sign survives each of these changes here, but even the first digit of the percentage gain depends on them.

Temperature changes both the kinetic and the exchange terms. Only the kinetic change is worked out here. For free electrons, $n=(mk_BT/\pi\hbar^2)\ln(1+e^{\mu/k_BT})$. Solving for $\mu$ and differentiating gives

$$
\left(\frac{d\mu}{dn}\right)_{\rm kin}=\frac{\pi\hbar^2}{m}\,\frac{1}{1-e^{-T_F/T}},
$$

where $k_BT_F=\pi\hbar^2n/m$ is the zero-temperature Fermi energy, so $T_F=8.3$ K here. The kinetic part of $d_q$ shifts by a negligible amount at 0.3 K, by $+0.41$ nm at 4.2 K and by $+91$ nm at 300 K. At 4.2 K this is not the shift of the full $d_q$: heating also changes exchange, and that change can be as large as the kinetic one and of opposite sign. The kinetic term alone therefore cannot tell at what temperature $d_q$ changes sign. At 300 K, far above $T_F$, the kinetic term dominates, so the negative correction must not be carried over to room temperature at this density.

The remaining effects are only partly estimated. Deformation of the well state by the layer's Hartree field changes $d_q$ by $-0.009$ nm for hard walls and by about $-0.03$ nm for a 0.3 eV barrier. The confinement energy is about 4% of the band gap for hard walls and about 2% for a 0.3 eV barrier, which indicates the scale of nonparabolicity. A rough mobility of $10^6$ cm$^2$/Vs gives a transport broadening $\hbar/\tau$ of 0.017 meV, against a Fermi energy of 0.71 meV. The broadening of the single-particle levels can be much larger, because small-angle scattering by remote impurities hardly affects the mobility. Nor does the mobility measure slow density variations across the sample, which can break the uniform-sheet assumption at low density; their effect on $C$ is not estimated here. The field of the sheet charge, 0.003 MV/cm, is far below a rough breakdown field of 0.4 MV/cm (the built-in field of a Schottky gate over a doped barrier, of order 0.1 MV/cm, is not included), and tunnelling through a rough 0.3 eV barrier is negligible. The numerical output lists the inputs and these estimates.

## Table of computed values

```
exchange energy per electron at rs=1: -0.60021 e^2/(kappa aB)
rs where dmu/dn = 0, numerical: 2.2214; pi/sqrt2: 2.2214
self-energy at kF: -0.63662 e^2 kF/kappa
self-energy slope near kF, offsets 1e-2,1e-3,1e-4 kF: 1.813, 2.543, 3.275 e^2/kappa
test d=2aB, rs=4: C/C_geo from minimisation 1.1112
test d=2aB, rs=4: C/C_geo from formula 1.1112
HF polarised energy lower above rs = 2.0111
HF local spin instability at rs = 2.2214
HF polarised dmu/dn = 0 at rs = 3.1416
unpolarised dmu/dn = 0 with correlation at rs = 2.034
dilute limit rs*(ex+ec): fit -1.067, crystal -1.106 Hartree*
GaAs inputs (rough): mass 0.067 m_e, kappa 12.9
well width 10 nm, gate to centre 100 nm, T 0.3 K
density: 2.0e10 cm^-2
effective Bohr radius: 10.19 nm
rs: 3.916; kF: 0.0354 nm^-1
kinetic Fermi energy: 0.715 meV = 8.29 K
critical density: 6.21e10 cm^-2
kinetic part of dmu/dn: 0.3573 meV per 1e10 cm^-2
exchange part of dmu/dn: -0.6298 meV per 1e10 cm^-2
total dmu/dn: -0.2725 meV per 1e10 cm^-2
1/K = n^2 dmu/dn: -17.46 nN/m
length dq: -1.943 nm
geometric C: 114.22 nF/cm2; HF C: 116.48 nF/cm2
capacitance gain: 1.98 %
n=1e10 cm^-2: rs 5.537, dq -3.802 nm, C 118.73 nF/cm2
n=5e10 cm^-2: rs 2.476, dq -0.292 nm, C 114.55 nF/cm2
n=10e10 cm^-2: rs 1.751, dq 0.539 nm, C 113.61 nF/cm2
n=20e10 cm^-2: rs 1.238, dq 1.127 nm, C 112.95 nF/cm2
formal divergence of C at rs = 89.4
correlation adds to dq: -0.796 nm
dq if fully polarised (HF): -1.255 nm
thickness changes electrostatic distance by -1.033 nm
exchange factor from thickness: 0.8950
exchange factor from gate screening: 0.9949
dq with thickness and gate in exchange: -1.449 nm
C/C_geo with true profile in both: 1.0149
well-state deformation adds to dq: -0.0085 nm
kinetic thermal shift of dq at 0.3 K: 2.52e-12 nm
kinetic thermal shift of dq at 4.2 K: 0.411 nm
kinetic thermal shift of dq at 300.0 K: 90.9 nm
dq = 0 by kinetic thermal shift alone at 9.9 K
broadening at 1e+06 cm2/Vs (rough): 0.0173 meV
confinement energy: 56.1 meV; next level above by 168 meV
confinement/gap (gap 1.5 eV, rough): 0.037
gate field: 0.00281 MV/cm; breakdown (rough): 0.4 MV/cm
log10 tunnelling factor, 0.3 eV barrier (rough): -60
```
